# Importance sampling of Fröhlich sums over the Brillouin zone

## Power counting at small \(q\)

The squared Fröhlich vertex is \(|g(\mathbf q)|^2=C/q^2\). It is invariant under rotations of \(\mathbf q\) and contains no scale, so near \(q=0\) a zone integral is governed by powers of \(q\) alone. The volume element \(4\pi q^2\,dq\) cancels \(1/q^2\), and the mean of any sum linear in \(|g|^2\) is finite as long as the factor multiplying \(|g|^2\) is bounded. Take that factor to be nonzero at \(q=0\). The second moment of a Monte Carlo estimator contains \(|g|^4/p\), where \(p(\mathbf q)\) is the sampling density. If \(p\sim q^{-s}\), the radial integrand of the second moment is \(q^2\,q^{-4}\,q^{s}=q^{s-2}\), which is integrable at the origin only for \(s>1\). A density that is finite at \(q=0\) has \(s=0\), and its second moment cut off at radius \(\epsilon\) must grow as \(1/(p_0\epsilon)\), with \(p_0=p(0)\). This holds for uniform sampling and equally for a product of Cauchy laws in the Cartesian components of \(\mathbf q\). A Cauchy law cures the divergence when it is a law for the length \(|\mathbf q|\), because the three-dimensional density is then the radial density divided by \(4\pi q^2\), which has \(s=2\).

The finite parts follow from the same counting. The electron and phonon supply one wave number \(q_0\), the zone supplies another, \(Q\), and the integrand lives at \(q\sim q_0\ll Q\). A fraction \(\sim(q_0/Q)^3\) of uniform draws lands there, a fraction \(\sim q_0/Q\) of draws from \(1/q^2\), and a fraction of order one of draws from a radial Cauchy law of width \(\sim q_0\). Relative second moments therefore scale as \(L^3\), \(L\) and \(L^0\), with \(L=Q/q_0\).

## Model and reduced variables

The model has one parabolic band \(\varepsilon_{\mathbf k}=\hbar^2k^2/2m\), one dispersionless longitudinal optical mode \(\hbar\omega\), isotropic dielectric constants \(\epsilon_\infty\) and \(\epsilon_s\), zero temperature, an empty band, and lowest order in the coupling. With cell volume \(\Omega\), the zone volume is \(V=(2\pi)^3/\Omega\), and the sums have the form

\[
S=\frac1V\int_{\rm BZ}d^3q\,\frac{C}{q^2}\,F(\mathbf q),
\]

with \(F\) bounded and continuous at \(q=0\).

The constant \(C\) follows from the static limit. For a static charge density \(\rho_{\mathbf q}\) in a crystal of \(N_c\) cells, each mode has \(H=\hbar\omega\,b^\dagger b+(g\rho_{\mathbf q}b^\dagger+{\rm h.c.})/\sqrt{N_c}\). Completing the square lowers the energy by \(|g|^2|\rho_{\mathbf q}|^2/(N_c\hbar\omega)\). Macroscopically the Coulomb energy \(e^2|\rho_{\mathbf q}|^2/(2\epsilon_{\rm vac}\epsilon\,N_c\Omega q^2)\) drops when the ions relax and \(\epsilon\) goes from \(\epsilon_\infty\) to \(\epsilon_s\). Equating the two,

\[
C=\frac{e^2\hbar\omega}{2\epsilon_{\rm vac}\Omega}\Big(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\Big).
\]

Define \(q_0=\sqrt{2m\omega/\hbar}\), so that \(\hbar^2q_0^2/2m=\hbar\omega\), and the Fröhlich constant \(\alpha=\frac{e^2}{4\pi\epsilon_{\rm vac}\hbar}\sqrt{\frac{m}{2\hbar\omega}}\,(\epsilon_\infty^{-1}-\epsilon_s^{-1})\). Since \(\hbar^{-1}\sqrt{m/2\hbar\omega}=q_0/2\hbar\omega\), one has \(e^2(\epsilon_\infty^{-1}-\epsilon_s^{-1})/\epsilon_{\rm vac}=8\pi\alpha\hbar\omega/q_0\) and

\[
C=\frac{4\pi\alpha(\hbar\omega)^2}{\Omega q_0}.
\]

Wave numbers are measured as \(x=q/q_0\). The zone is first replaced by a ball of equal volume, \(4\pi Q^3/3=V\).

The first observable is the second-order shift of the band-edge state, for which \(F=-1/(\hbar\omega+\varepsilon_{\mathbf q})=-h(x)/\hbar\omega\) with \(h=1/(1+x^2)\):

\[
\Sigma=-\frac{\Omega}{8\pi^3}\,4\pi q_0\,\frac{4\pi\alpha\hbar\omega}{\Omega q_0}\int_0^Lh\,dx=-\frac2\pi\,\alpha\hbar\omega\,I,\qquad I=\arctan L .
\]

For \(L\to\infty\) this is \(-\alpha\hbar\omega\). Here \(F(0)\neq0\) with no small factor. The second observable, the emission rate, is treated in its own section.

The examples use round model parameters: \(m=0.2\,m_e\), \(\hbar\omega=50\) meV, \(\epsilon_\infty=5\), \(\epsilon_s=10\), and a simple cubic cell with \(a=5\) Å. Then \(\hbar^2/2m=19.05\) eV Å\(^2\), \(q_0=\sqrt{0.05/19.05}=0.05123\) Å\(^{-1}\), \(\alpha=0.7377\), \(C=4\pi(0.7377)(0.05)^2/(125\times0.05123)=3.619\times10^{-3}\) eV\(^2\) Å\(^{-2}\), \(V=1.9844\) Å\(^{-3}\), \(Q=0.7796\) Å\(^{-1}\), \(L=15.216\) and \(L^3=3523\). The shift is \(-23.482\times1.50517=-35.345\) meV, against \(-36.886\) meV without a zone boundary. The digits serve the comparison of estimators of one integral; at \(\alpha\approx0.7\) higher orders in the coupling are neglected. The numbers come from the program printed after this note or are worked out in the text from its output.

## The estimator and its weights

Draw \(\mathbf q\) from a normalised density \(p\) that is positive wherever the integrand is nonzero, and average

\[
X=w\,\frac{C}{q^2}F,\qquad w=\frac1{Vp}.
\]

Then \(E\,X=\int d^3q\,p\,X=S\), so the estimator is unbiased for every such \(p\), and

\[
E\,X^2=\frac{C^2}{V^2}\int d^3q\,\frac{F^2}{q^4\,p}.
\]

Suppose \(F(0)\ne0\), \(p\,q^{s}\) lies between two positive constants near the origin with \(s<3\) (needed for normalisation), and \(p\) is bounded below elsewhere. Outside a small ball the integrand is bounded and its integral finite. Inside, continuity keeps \(F^2\) between positive constants, so the integral lies between two multiples of \(\int_0 q^{s-2}dq\). The variance is finite if and only if \(s>1\), with a logarithmic divergence at \(s=1\). If \(F\) vanishes as \(q^\nu\), the integrand gains \(q^{2\nu}\) and the condition becomes \(s>1-2\nu\); an \(F\) that is zero near the origin gives finite variance even for uniform draws.

The Cauchy–Schwarz inequality gives \(\big(\int|f|\big)^2=\big(\int\sqrt p\,|f|/\sqrt p\big)^2\le\int f^2/p\), with equality for \(p\propto|f|\). The best density is proportional to \(|g|^2|F|\) and inherits \(1/q^2\).

For an isotropic density, \(p=\rho(q)/4\pi q^2\) with radial density \(\rho\). The direction is uniform on the sphere, and the length comes from setting the cumulative distribution equal to a uniform number \(u\in(0,1]\). In the ball \(w=4\pi q^2/(V\rho)=3q^2/(Q^3\rho)\).

Uniform sampling has \(\rho=3q^2/Q^3\), cumulative distribution \((q/Q)^3\), \(q=Qu^{1/3}\) and \(w=1\).

The law \(p=1/(4\pi Qq^2)\) has \(\rho=1/Q\), \(q=Qu\) and \(w=3q^2/Q^2\).

The radial Cauchy law of width \(\gamma\) has \(\rho=\gamma/[A(q^2+\gamma^2)]\), where \(A=\arctan(Q/\gamma)\) because \(\int_0^q\gamma\,dq'/(q'^2+\gamma^2)=\arctan(q/\gamma)\). Hence

\[
q=\gamma\tan(uA),\qquad p=\frac{\gamma}{4\pi A\,q^2(q^2+\gamma^2)},\qquad w=\frac{3A\,q^2(q^2+\gamma^2)}{\gamma Q^3}.
\]

For \(\gamma\gg Q\), \(A\to Q/\gamma\) and \(w\to3q^2/Q^2\), so the \(1/q^2\) law is the wide limit of the radial Cauchy law. In both weights the factor \(q^2\) cancels the pole of the vertex and \(X\) is bounded. At \(q=q_0\) in the example the weights are \(3/L^2=0.01296\) and, for \(\gamma=q_0\), \(6I/L^3=0.00256\). The program tests the normalisation of the three densities by quadrature and the three samplers against the integrated densities at three radii.

Dividing by \(-(2/\pi)\alpha\hbar\omega\) gives the reduced estimator of the shift, with \(p\) and \(\rho\) now densities in \(x\):

\[
X=\frac{h(x)}{4\pi x^2p}=\frac{h(x)}{\rho(x)},\qquad E\,X=I,\qquad E\,X^2=\int_0^L\frac{h^2}{\rho}\,dx .
\]

## How the uniform estimator fails

With \(\rho=3x^2/L^3\), the partial fractions

\[
\frac1{x^2(1+x^2)^2}=\frac1{x^2}-\frac1{1+x^2}-\frac1{(1+x^2)^2}
\]

hold because \((1+x^2)^2-x^2(1+x^2)-x^2=1\). Let \(J(x)=\int_0^xh^2=\frac12\big[\arctan x+\frac{x}{1+x^2}\big]\); differentiating gives \(\frac12\frac{(1+x^2)+(1-x^2)}{(1+x^2)^2}=h^2\). Then

\[
E[X^2;x>\epsilon]=\frac{L^3}3\Big[\frac1\epsilon-\frac1L-(\arctan L-\arctan\epsilon)-(J(L)-J(\epsilon))\Big].
\]

In the example this is \(9.21\times10^3\), \(1.147\times10^5\) and \(1.172\times10^6\) at \(\epsilon=0.1\), \(0.01\), \(0.001\), tested against quadrature. For any density with finite \(p_0\), the leading term is \(\int_\epsilon4\pi x^2dx/(16\pi^2x^4p_0)=1/(4\pi p_0\epsilon)\), which is \(L^3/3\epsilon\) for \(p_0=3/4\pi L^3\).

Large values of \(X\) come from small \(x\), where \(X\simeq1/(4\pi p_0x^2)\). The event \(X>y\) is the ball \(x<(4\pi p_0y)^{-1/2}\), of probability

\[
P(X>y)\simeq\frac{4\pi}3p_0\,(4\pi p_0y)^{-3/2}=Ky^{-3/2},\qquad K=\frac1{3\sqrt{4\pi p_0}} .
\]

The distribution of the sample mean follows from the characteristic function. Corrections to \(h\) and \(p\) averaged over directions are of relative order \(x^2\sim1/y\), so the density of \(X\) is \(\frac32Ky^{-5/2}+O(y^{-7/2})\). Split it into \(\frac32Ky^{-5/2}\) on all of \(y>0\) and a remainder. For the first part, two integrations by parts, whose boundary terms vanish at both ends, give for \(t>0\)

\[
\int_0^\infty\frac{e^{ity}-1-ity}{y^{5/2}}dy=\frac23\,it\int_0^\infty\frac{e^{ity}-1}{y^{3/2}}dy=\frac43(it)^2\int_0^\infty\frac{e^{ity}}{y^{1/2}}dy .
\]

Rotating the contour, \(y=iv/t\), turns the last integral into \((i/t)^{1/2}\Gamma(\tfrac12)=\sqrt{\pi/t}\,(1+i)/\sqrt2\). Multiplying by \(\frac32K\) gives \(-\sqrt{2\pi}K\,t^{3/2}(1+i)\). The remainder has a finite second moment \(D\), since \(y^{2-7/2}\) is integrable at infinity and \(y^{2-5/2}\) at zero, and it contributes \(-Dt^2/2\). Expanding the logarithm of \(1+itI+\dots\) adds \(-(itI)^2/2\):

\[
\ln E\,e^{it(X-I)}=-\sqrt{2\pi}K\,t^{3/2}(1+i)-\tfrac12(D-I^2)\,t^2+o(t^2).
\]

The mean of \(N\) draws has \(N\) times this function at argument \(t/N\). Write \(\bar X-I=\sigma_sN^{-1/3}Z_N\) with \(\sigma_s=(\sqrt{2\pi}K)^{2/3}\); the argument becomes \(\tau/(\sigma_sN^{2/3})\), and

\[
\ln E\,e^{i\tau Z_N}=-\tau^{3/2}(1+i)-\frac{D-I^2}{2\sigma_s^2}N^{-1/3}\tau^2+\dots
\]

The error falls as \(N^{-1/3}\), and the limit \(Z\) is a totally skewed stable law of index \(3/2\). With finite variance the \(t^{3/2}\) term is absent, the \(t^2\) term leads, and the same steps give the Gaussian law with \(N^{-1/2}\).

The limit is asymmetric. From \(\operatorname{sgn}v=\frac2\pi\int_0^\infty\sin(\tau v)\,d\tau/\tau\),

\[
P(Z<z)=\frac12-\frac12E\operatorname{sgn}(Z-z)=\frac12+\frac1\pi\int_0^\infty e^{-\tau^{3/2}}\sin\!\big(\tau z+\tau^{3/2}\big)\frac{d\tau}\tau .
\]

At \(z=0\), \(v=\tau^{3/2}\) gives \(d\tau/\tau=\frac23dv/v\). The integral \(\int_0^\infty e^{-bv}\sin v\,dv/v\) has \(b\)-derivative \(-1/(1+b^2)\) and vanishes at \(b\to\infty\), so it equals \(\arctan(1/b)\), which is \(\pi/4\) at \(b=1\). Thus \(P(Z<0)=\frac12+\frac1\pi\cdot\frac23\cdot\frac\pi4=\frac23\). In the limit, two runs out of three underestimate the magnitude of the sum, and rare draws near the origin restore the mean. The quartiles of \(Z\) are \(-1.633\), \(-0.717\) and \(0.482\).

The constant \(D\) sets the regime of validity. It is the limit of \(E[X^2;X<T]-3K\sqrt T\). For the uniform ball, \(T\simeq L^3/3\epsilon^2\) and \(K=\frac13\sqrt{L^3/3}\) give \(3K\sqrt T=L^3/3\epsilon+O(\epsilon)\), so \(D=-\frac{L^3}3[L^{-1}+\arctan L+J(L)]\). Since \(|D|\propto L^3\) and \(\sigma_s^2\propto L^2\) at large \(L\), the correction is of order \(LN^{-1/3}\), and the stable limit needs \(N\gg L^3\). Because \(D-I^2<0\), to this order \(Z\) is \(Z_N\) convolved with a Gaussian, so the finite-\(N\) law is narrower than the limit, more so at smaller \(N\).

The program tests the law at \(L=1\) with 800 runs each of \(N=500\) and \(N=32000\). At the larger \(N\) the interquartile range is \(0.0404\) against the stable prediction \(0.0410\), and the fraction of low runs is \(0.657\). The exponent from the two interquartile ranges is \(-0.290\) for uniform draws and \(-0.494\) for \(1/q^2\) draws. The first departs from \(-1/3\) in the direction the negative \(D-I^2\) requires; how much of the departure is this correction and how much is the noise of 800 runs was not separated.

In the example, \(K=\frac13\sqrt{3523/3}=11.42\), \(\sigma_s=9.359\), and at \(N=10^6\) the error scale is \(23.482\times9.359/100=2.2\) meV. The coefficient of \(\tau^2\) is \([1174\,(0.066+1.505+0.785)+2.27]/(2\times9.359^2\times100)=0.16\), so the stable law is only a first approximation at this \(N\). One uniform run gave \(-33.7\) meV, short in magnitude by \(1.62\) meV, which is \(Z=-0.74\), close to the median of the law.

## Closed-form variances for the band-edge shift

For the \(1/q^2\) law, \(\rho=1/L\), \(X=Lh\), and

\[
E\,X^2=L\,J(L),\qquad \frac{\operatorname{Var}X}{I^2}=\frac{LJ(L)}{\arctan^2L}-1 .
\]

At large \(L\), \(\arctan L=\frac\pi2-\frac1L+O(L^{-3})\), and in \(J\) the \(1/L\) terms cancel, leaving \(J=\frac\pi4+O(L^{-3})\). Then \(LJ/I^2=\frac L\pi\big(1-\frac2{\pi L}\big)^{-2}\) to the order needed, and the relative variance is \(\frac L\pi-1+\frac4{\pi^2}+\frac{12}{\pi^3L}+\dots\). The term \(4/\pi^2\) does not vanish with \(L\). In the example \(E\,X^2=15.216\times0.78530=11.949\), the relative variance is \(11.949/1.50517^2-1=4.274\), and \(L/\pi-1=3.844\) alone falls short by the two further terms. The standard error at \(N=10^6\) is \(35.345\sqrt{4.274\times10^{-6}}=0.073\) meV, and the run gave \(-35.41\) meV, \(0.9\) standard errors from the exact value. The two error laws have different shapes, so their spreads are compared through interquartile ranges. For \(1/q^2\) draws the range is \(1.349\times0.073=0.099\) meV at \(N=10^6\). For uniform draws the stable law gives \(2.115\times2.2=4.65\) meV at the same \(N\), where it is only a first approximation, and becomes accurate at much larger \(N\). Following it along \(N^{-1/3}\) down to \(0.099\) meV takes about \(10^5\) times as many draws.

For the radial Cauchy law with \(c=\gamma/q_0\) and \(A=\arctan(L/c)\), \(1/\rho=A(x^2+c^2)/c\). Writing \(x^2+c^2=(1+x^2)+(c^2-1)\),

\[
E\,X^2=\frac Ac\big[\arctan L+(c^2-1)J(L)\big].
\]

At \(c=1\), \(X=A=I\) for every draw and the variance is zero: the density is proportional to the integrand. The program finds a sample spread of \(7\times10^{-15}\) meV, which is rounding. This is special to the parabolic band edge in a ball-shaped zone. The cost of a wrong width follows from \(L\to\infty\) at fixed \(c\):

\[
\frac{E\,X^2}{I^2}-1\to\frac{\frac{\pi}{2c}\cdot\frac\pi4(1+c^2)}{\pi^2/4}-1=\frac{(1-c)^2}{2c}.
\]

The limit is symmetric under \(c\to1/c\) and equals \(0.25\) for an error of a factor two. At \(L=15.2\) the relative variances are \(2.8181/1.50517^2-1=0.244\) for \(c=0.5\) and \(0.227\) for \(c=2\), the standard errors \(0.0175\) and \(0.0168\) meV, and the runs gave \(-35.360\) and \(-35.356\) meV. Means and second moments of these bounded estimators are tested by drawing three-dimensional vectors in physical units, within five sample standard errors.

A general power law has \(\rho=(3-s)x^{2-s}/L^{3-s}\) and \(E\,X^2=\frac{L^{3-s}}{3-s}\int_0^Lx^{s-2}h^2dx\). Near the origin each further decade of \(x\) contributes \(10^{1-s}\) times the one before, tested at \(s=0.5\), \(1\) and \(1.5\). For \(L\to\infty\), \(v=x^2\) gives \(\frac12\int_0^\infty v^{(s-3)/2}(1+v)^{-2}dv=\frac12B\big(\frac{s-1}2,\frac{5-s}2\big)\), with a pole at \(s=1\). Finite is not small: at \(s=1.5\) the relative variance in the example is \(28.1\), against \(4.27\) at \(s=2\). For \(s<2\), \(X\sim x^{s-2}\) and \(P(x<r)\sim r^{3-s}\) give the tail index \((3-s)/(2-s)\). At \(s=1.5\) it is 3, so the fourth moment diverges and the sample variance itself has infinite variance.

For the band-edge shift in a ball-shaped zone, a density finite at \(q=0\) gives infinite variance and an error falling only as \(N^{-1/3}\), while the \(1/q^2\) and radial Cauchy laws give finite variances in closed form, which vanish for the Cauchy law of width \(q_0\). What remains is to treat zones that are not balls, the product Cauchy law and the emission rate, and to set out the algorithm, its cost and its failure modes.

Numerical values quoted here were computed with a short program.
